# Levels and triplet ground state of the negative nitrogen-vacancy centre: test program

```python
"""Negatively charged nitrogen-vacancy centre from four dangling orbitals.

Result under test: one N and three C orbitals in C3v give two a1 levels and
one e level; with six electrons the ground state is the triplet 3A2 exactly
when d*t > s**2, where d = E_C + t - E_N - (V - Vn).
Symbols (energies in eV):
  E_C, E_N  site levels for removal of an electron from the filled shell
  t, s      minus the C-C and N-C one-electron matrix elements, t > 0
  U, U_N    repulsion of two electrons on one carbon / on nitrogen
  V, Vn     repulsion between two carbons / between carbon and nitrogen
Conditions: U > V and U_N + V - 2*Vn >= 0.
Site 0 is nitrogen, sites 1 to 3 are carbon.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import gto

SITES = range(4)
DETS = list(combinations(range(8), 6))   # spin orbital = 2*site + spin
INDEX = {det: k for k, det in enumerate(DETS)}
DIM = len(DETS)


def sort_sign(seq):
    inversions = sum(a > b for a, b in combinations(seq, 2))
    return -1.0 if inversions % 2 else 1.0


def move(p, q):
    """Matrix of (create p)(annihilate q) in the six-electron space."""
    mat = np.zeros((DIM, DIM))
    for k, det in enumerate(DETS):
        if q in det and (p == q or p not in det):
            new = [p if a == q else a for a in det]
            mat[INDEX[tuple(sorted(new))], k] = sort_sign(new)
    return mat


def site_operation(perm):
    """Spatial symmetry operation acting on the determinants."""
    mat = np.zeros((DIM, DIM))
    for k, det in enumerate(DETS):
        new = [2 * perm[a // 2] + a % 2 for a in det]
        mat[INDEX[tuple(sorted(new))], k] = sort_sign(new)
    return mat


HOP = [[move(2*i, 2*j) + move(2*i+1, 2*j+1) for j in SITES] for i in SITES]
NUM = [HOP[i][i] for i in SITES]
PAIR = [move(2*i, 2*i) @ move(2*i+1, 2*i+1) for i in SITES]
S_PLUS = sum(move(2*i, 2*i+1) for i in SITES)
S_Z = 0.5 * sum(move(2*i, 2*i) - move(2*i+1, 2*i+1) for i in SITES)
S_SQ = S_PLUS.T @ S_PLUS + S_Z @ S_Z + S_Z
ROT3 = site_operation([0, 2, 3, 1])
MIRROR = site_operation([0, 1, 3, 2])
IRREPS = {(1, 1, 1): "A1", (1, 1, -1): "A2", (2, -1, 0): "E"}


def shell_matrix(p):
    """One-electron matrix for removal from the filled shell."""
    f = np.full((4, 4), -p["t"])
    f[0, :] = f[:, 0] = -p["s"]
    np.fill_diagonal(f, [p["E_N"]] + [p["E_C"]] * 3)
    return f


def interactions(p):
    v = np.full((4, 4), p["V"])
    v[0, :] = v[:, 0] = p["Vn"]
    np.fill_diagonal(v, 0.0)
    return np.array([p["U_N"]] + [p["U"]] * 3), v


def hamiltonian(p):
    """Six-electron Hamiltonian and energy of the filled shell."""
    onsite, v = interactions(p)
    h = shell_matrix(p)
    h = h - np.diag(onsite + 2 * v.sum(axis=1))   # bare one-electron part
    ham = sum(h[i, j] * HOP[i][j] for i in SITES for j in SITES)
    ham = ham + sum(onsite[i] * PAIR[i] for i in SITES)
    for i, j in combinations(SITES, 2):
        ham = ham + v[i, j] * NUM[i] @ NUM[j]
    full = 2 * np.trace(h) + onsite.sum() + 2 * v.sum()
    return ham, full


def term_label(vecs):
    """Spin multiplicity and irrep read from the vectors of one level."""
    s_sq = np.trace(vecs.T @ S_SQ @ vecs) / vecs.shape[1]
    mult = int(round(np.sqrt(1 + 4 * s_sq)))
    chars = [vecs.shape[1] / mult]
    chars += [np.trace(vecs.T @ op @ vecs) / mult for op in (ROT3, MIRROR)]
    key = tuple(int(round(c)) for c in chars)
    clean = np.allclose(chars, key, atol=1e-5)
    return str(mult) + IRREPS[key] if clean and key in IRREPS else "mixed"


def levels(ham):
    val, vec = np.linalg.eigh(ham)
    out, start = [], 0
    for k in range(1, DIM + 1):
        if k == DIM or val[k] - val[start] > 1e-7:
            block = vec[:, start:k]
            out.append((val[start], term_label(block), block))
            start = k
    return out


def block_roots(p):
    """Derived symmetry blocks, energies measured from 3A2."""
    t, u = p["t"], p["U"] - p["V"]
    d = p["E_C"] + t - p["E_N"] - (p["V"] - p["Vn"])
    r, q = np.sqrt(3) * p["s"], np.sqrt(2) * u / 3

    def tri(diag, off):
        m = np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)
        return np.linalg.eigvalsh(m)
    pair_n = p["U_N"] + p["V"] - 2 * p["Vn"]
    return {"3A2": np.array([0.0]),
            "3E": tri([3*t, d], [r]),
            "3A1": np.array([3*t + d]),
            "1E": tri([u/3, 3*t + 2*u/3, d], [q, r]),
            "1A1": tri([2*u/3, 6*t + u/3, 3*t + d, 2*d + pair_n],
                       [q, np.sqrt(2)*r, np.sqrt(2)*r])}


DEGENERACY = {"3A2": 3, "3E": 6, "3A1": 3, "1E": 2, "1A1": 1}
par = dict(E_C=0.0, E_N=-2.0, t=0.8, s=0.5, U=4.0, U_N=5.0, V=1.5, Vn=1.2)

# Orbital symmetry and one-electron levels
perm_ops = [np.eye(4), np.eye(4)[[0, 2, 3, 1]], np.eye(4)[[0, 1, 3, 2]]]
chi = [np.trace(m) for m in perm_ops]
count = {name: (chi[0]*c[0] + 2*chi[1]*c[1] + 3*chi[2]*c[2]) / 6
         for c, name in IRREPS.items()}
assert np.allclose([count["A1"], count["A2"], count["E"]], [2, 0, 1])
orb_e, orb_v = np.linalg.eigh(shell_matrix(par))
mean = (par["E_N"] + par["E_C"] - 2*par["t"]) / 2
half = (par["E_N"] - par["E_C"] + 2*par["t"]) / 2
root = np.sqrt(half**2 + 3*par["s"]**2)
e_level = par["E_C"] + par["t"]
assert np.allclose(orb_e, [mean-root, mean+root, e_level, e_level])
for k in (0, 1):
    for op in perm_ops:
        assert np.allclose(op @ orb_v[:, k], orb_v[:, k])

# Complete six-electron spectrum against the derived blocks
ham, full_energy = hamiltonian(par)
for op in (ROT3, MIRROR, S_SQ):
    assert np.allclose(op @ ham, ham @ op)
spectrum = levels(ham)
ground, ground_label, triplet = spectrum[0]
assert ground_label == "3A2"
assert abs(ground - (full_energy - 2*e_level + par["V"])) < 1e-9
blocks = block_roots(par)
derived = np.sort(np.concatenate(
    [np.repeat(x, DEGENERACY[name]) for name, x in blocks.items()]))
assert np.allclose(np.linalg.eigvalsh(ham) - ground, derived, atol=1e-9)
for name, roots in blocks.items():
    found = [e - ground for e, lab, _ in spectrum if lab == name]
    assert np.allclose(found, roots, atol=1e-8)

# The criterion on random parameters, on both sides
rng = np.random.default_rng(7)
tally = {True: 0, False: 0}
while sum(tally.values()) < 300:
    trial = dict(E_C=0.0, E_N=rng.uniform(-3, 1), t=rng.uniform(0.2, 1),
                 s=rng.uniform(0, 1.5), U=rng.uniform(3, 6),
                 U_N=rng.uniform(4, 7), V=rng.uniform(1, 2),
                 Vn=rng.uniform(1, 2))
    d_trial = trial["t"] - trial["E_N"] - trial["V"] + trial["Vn"]
    margin = d_trial * trial["t"] - trial["s"]**2
    if abs(margin) < 0.02:      # too near the crossing to label safely
        continue
    is_3a2 = levels(hamiltonian(trial)[0])[0][1] == "3A2"
    assert is_3a2 == (margin > 0)
    tally[margin > 0] += 1
assert min(tally.values()) > 20


def gap_to_rest(p):
    """Lowest energy outside the 3A2 level, measured from 3A2."""
    h = hamiltonian(p)[0]
    e_trip = triplet[:, 0] @ h @ triplet[:, 0]
    assert np.allclose(h @ triplet, e_trip * triplet, atol=1e-8)
    shifted = h - e_trip*np.eye(DIM) + 100*triplet @ triplet.T
    return np.linalg.eigvalsh(shifted)[0]


crossing = brentq(lambda x: gap_to_rest({**par, "E_N": x}), -2, 1)
crossing_formula = (par["E_C"] + par["t"] - par["V"] + par["Vn"]
                    - par["s"]**2 / par["t"])
assert abs(crossing - crossing_formula) < 1e-8
at_cross = block_roots({**par, "E_N": crossing})
assert abs(at_cross["1E"][0]) < 1e-7 and abs(at_cross["3E"][0]) < 1e-7

# Equal sites: tetrahedral vacancy, where the upper a1 joins e
tetra = {**par, "E_N": par["E_C"], "s": par["t"],
         "U_N": par["U"], "Vn": par["V"]}
assert np.allclose(np.linalg.eigvalsh(shell_matrix(tetra))[1:], e_level)
assert abs(gap_to_rest(tetra)) < 1e-8

# Coulomb integrals over carbon sp3 hybrids pointing into the vacancy
bond = 1.5                                            # angstrom
axes = np.array([[1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
mol = gto.M(atom=[["C", tuple(bond * a)] for a in axes],
            basis="sto-3g", unit="Angstrom", verbose=0)
ao_s = mol.intor("int1e_ovlp")
hyb = np.zeros((15, 3))
for k, a in enumerate(axes):
    core = ao_s[5*k, 5*k+1]
    hyb[5*k:5*k+2, k] = 0.5*np.array([-core, 1]) / np.sqrt(1 - core**2)
    hyb[5*k+2:5*k+5, k] = -np.sqrt(3)/2 * a
hyb_s = hyb.T @ ao_s @ hyb
assert np.allclose(np.diag(hyb_s), 1, atol=1e-5)
w, z = np.linalg.eigh(hyb_s)
orth = hyb @ (z / np.sqrt(w)) @ z.T                   # symmetric orthogonal
hartree = physical_constants["Hartree energy in eV"][0]
eri = mol.intor("int2e", aosym="s1").reshape(15, 15, 15, 15) * hartree


def transform(c):
    g = eri
    for _ in range(4):                                # cycles through axes
        g = np.tensordot(g, c, axes=(0, 0))
    return g


site = transform(orth)
U_bare, V_bare = site[0, 0, 0, 0], site[0, 0, 1, 1]
pair_xy = np.array([[2, -1, -1], [0, np.sqrt(3), -np.sqrt(3)]]).T
g_e = transform(orth @ pair_xy / np.sqrt(6))
J, K = g_e[0, 0, 1, 1], g_e[0, 1, 0, 1]
assert K > 0 and abs(g_e[0, 0, 0, 0] - J - 2*K) < 1e-6
two_body = g_e.transpose(0, 2, 1, 3).reshape(4, 4)
assert np.allclose(np.linalg.eigvalsh(two_body),
                   [J-K, J+K, J+K, J+3*K], atol=1e-6)
swap = np.eye(4)[[0, 2, 1, 3]]
lowest = np.linalg.eigh(two_body)[1][:, 0]
assert np.allclose(swap @ lowest, -lowest, atol=1e-6)  # triplet partner

# Worked example
K_model = (par["U"] - par["V"]) / 6
d_model = e_level - par["E_N"] - par["V"] + par["Vn"]
print("MODEL PARAMETERS")
for name, value in par.items():
    print(f"{name} = {value:.2f} eV")
print("ONE-ELECTRON LEVELS")
print(f"lower a1 = {orb_e[0]:.4f} eV")
print(f"upper a1 = {orb_e[1]:.4f} eV")
print(f"e (twofold) = {orb_e[2]:.4f} eV")
print(f"carbon weight, lower a1 = {1 - orb_v[0, 0]**2:.4f}")
print(f"carbon weight, upper a1 = {1 - orb_v[0, 1]**2:.4f}")
print("GROUND-STATE CRITERION")
print(f"d' = {d_model:.4f} eV")
print(f"d' t = {d_model * par['t']:.4f} eV^2")
print(f"s^2 = {par['s']**2:.4f} eV^2")
print(f"U_N + V - 2V' = {par['U_N'] + par['V'] - 2*par['Vn']:.4f} eV")
print(f"critical E_N, from diagonalization = {crossing:.4f} eV")
print(f"critical E_N, from formula = {crossing_formula:.4f} eV")
print(f"random cases with 3A2 lowest = {tally[True]}")
print(f"random cases with another ground state = {tally[False]}")
print("SIX-ELECTRON TERMS, measured from the ground state")
print(f"number of states = {DIM}")
for energy, label, vecs in spectrum[:6]:
    print(f"{label}: {energy - ground:.4f} eV, {vecs.shape[1]} states")
print("E^2 CONFIGURATION ALONE")
print(f"K = (U - V)/6 = {K_model:.4f} eV")
print(f"1E above 3A2 = {2 * K_model:.4f} eV")
print(f"1A1 above 3A2 = {4 * K_model:.4f} eV")
print("CARBON HYBRIDS, DIAMOND GEOMETRY, BARE INTEGRALS")
print(f"bond length = {bond:.1f} angstrom")
print(f"overlap of two hybrids = {hyb_s[0, 1]:.4f}")
print(f"U = {U_bare:.3f} eV")
print(f"V = {V_bare:.3f} eV")
print(f"J = {J:.3f} eV")
print(f"K = {K:.3f} eV")
print(f"(U - V)/6 = {(U_bare - V_bare) / 6:.3f} eV")
print("every check passed")
```

Printed output:

```
MODEL PARAMETERS
E_C = 0.00 eV
E_N = -2.00 eV
t = 0.80 eV
s = 0.50 eV
U = 4.00 eV
U_N = 5.00 eV
V = 1.50 eV
Vn = 1.20 eV
ONE-ELECTRON LEVELS
lower a1 = -2.6888 eV
upper a1 = -0.9112 eV
e (twofold) = 0.8000 eV
carbon weight, lower a1 = 0.3875
carbon weight, upper a1 = 0.6125
GROUND-STATE CRITERION
d' = 2.5000 eV
d' t = 2.0000 eV^2
s^2 = 0.2500 eV^2
U_N + V - 2V' = 4.1000 eV
critical E_N, from diagonalization = 0.1875 eV
critical E_N, from formula = 0.1875 eV
random cases with 3A2 lowest = 158
random cases with another ground state = 142
SIX-ELECTRON TERMS, measured from the ground state
number of states = 28
3A2: 0.0000 eV, 3 states
1E: 0.4119 eV, 2 states
1A1: 1.3090 eV, 1 states
3E: 1.5825 eV, 6 states
1E: 2.2344 eV, 2 states
3E: 3.3175 eV, 6 states
E^2 CONFIGURATION ALONE
K = (U - V)/6 = 0.4167 eV
1E above 3A2 = 0.8333 eV
1A1 above 3A2 = 1.6667 eV
CARBON HYBRIDS, DIAMOND GEOMETRY, BARE INTEGRALS
bond length = 1.5 angstrom
overlap of two hybrids = 0.1393
U = 20.526 eV
V = 7.859 eV
J = 9.885 eV
K = 2.223 eV
(U - V)/6 = 2.111 eV
every check passed
```
